# Binding energy of a hydrogenic donor at an impenetrable surface: a numerical check

```python
"""
Result under test: a hydrogenic donor lying in an impenetrable plane z = 0,
with the electron confined to z > 0 and image charges neglected, has ground
energy -Ry*/4 and envelope phi = z exp(-r/2), the half-space part of 2p_z.

Symbols: lengths in a* (effective Bohr radius), energies in Ry* (effective
Rydberg), H = -Laplacian - 2/r.  Binding = -energy, from the flat band edge.
q      = (eps - eps_out)/(eps + eps_out), image-charge strength
soft   = length lambda in the soft-wall condition psi = lambda dpsi/dz at z = 0
alpha  = exponent of the Ritz basis z^i r^k exp(-alpha r)
"""
import numpy as np
import sympy as sp
from mpmath import mp
from scipy import constants as const

mp.dps = 50


def moment(p, s, beta):
    """Half-space integral of z^p r^s exp(-beta r), divided by 2 pi."""
    return mp.factorial(p + s + 2) / (beta ** (p + s + 3) * (p + 1))


def ritz_matrices(alpha, degree, q=0, soft=None, hard_wall=True):
    """Hamiltonian and overlap from the energy functional on z > 0."""
    alpha, q = mp.mpf(alpha), mp.mpf(q)
    beta = 2 * alpha
    first = 1 if hard_wall else 0
    powers = [(i, k) for i in range(first, degree + 1)
              for k in range(degree + 1 - i)]
    size = len(powers)
    ham, over = mp.matrix(size), mp.matrix(size)
    for a, (i, k) in enumerate(powers):
        for b, (j, l) in enumerate(powers[:a + 1]):
            p, s = i + j, k + l
            overlap = moment(p, s, beta)
            value = alpha ** 2 * overlap
            value -= alpha * (p + s) * moment(p, s - 1, beta)
            mixed = i * l + j * k + k * l
            if mixed:
                value += mixed * moment(p, s - 2, beta)
            if i * j:
                value += i * j * moment(p - 2, s, beta)
            value -= 2 * (1 + q) * moment(p, s - 1, beta)
            if q != 0:
                value += q / 2 * moment(p - 1, s, beta)
            if soft is not None and p == 0:
                value += mp.factorial(s + 1) / beta ** (s + 2) / mp.mpf(soft)
            ham[a, b] = ham[b, a] = value
            over[a, b] = over[b, a] = overlap
    return powers, ham, over


def ritz_levels(alpha, degree=7, **options):
    _, ham, over = ritz_matrices(alpha, degree, **options)
    inverse = mp.inverse(mp.cholesky(over))
    reduced = inverse * ham * inverse.T
    array = np.array([[float(reduced[a, b]) for b in range(reduced.cols)]
                      for a in range(reduced.rows)])
    return np.linalg.eigvalsh((array + array.T) / 2)


# The stated envelope obeys the differential equation.
x, y, z = sp.symbols("x y z", positive=True)
radius = sp.sqrt(x**2 + y**2 + z**2)
phi = z * sp.exp(-radius / 2)
residual = -sum(sp.diff(phi, v, 2) for v in (x, y, z)) - 2*phi/radius + phi/4
for point in ((0.3, 0.8, 0.5), (1.7, 0.4, 2.2)):
    assert abs(sp.N(residual.subs(dict(zip((x, y, z), point))))) < 1e-11

# Levels without any use of reflection symmetry; basis exponent is not 1/2.
hard = ritz_levels(0.3)
assert abs(hard[0] + 1/4) < 1e-5
assert abs(hard[1] + 1/9) < 1e-4
assert np.all(np.abs(hard[2:4] + 1/16) < 1e-3)
free_slope = ritz_levels(0.8, hard_wall=False)
assert abs(free_slope[0] + 1) < 1e-5

# Moments by quadrature over the half-space density.
r_nodes, r_weights = np.polynomial.laguerre.laggauss(60)
u_nodes, u_weights = np.polynomial.legendre.leggauss(40)
r = r_nodes[:, None]
u = (u_nodes[None, :] + 1) / 2
height = r * u
weight = r_weights[:, None] * u_weights[None, :] / 2 * r**2 * height**2
norm = weight.sum()
assert abs(1 / (2*np.pi*norm) - 1/(16*np.pi)) < 1e-10


def mean(quantity):
    return float((weight * quantity).sum() / norm)


mean_r, mean_z = mean(r), mean(height)
mean_inv_r, mean_inv_z = mean(1/r), mean(1/height)
mean_force = mean(height / r**3)
for got, expected in ((mean_r, 5), (mean_z, 15/4), (mean_inv_r, 1/4),
                      (mean_inv_z, 3/8), (mean_force, 1/16)):
    assert abs(got - expected) < 1e-9
depth_slope = -2 * mean_force

# Positive excess energy of a trial state psi = phi f.
c, b = 0.5, 0.2
powers, ham, over = ritz_matrices(0.5 + b, 2)
trial = mp.matrix([{(1, 0): 1, (2, 0): c}.get(pw, 0) for pw in powers])
trial_energy = float((trial.T*ham*trial)[0] / (trial.T*over*trial)[0])
f_poly = 1 + c*height
grad_sq = c**2 - 2*b*c*f_poly*u + b**2*f_poly**2
damping = np.exp(-2*b*r)
excess = float((weight*damping*grad_sq).sum()
               / (weight*damping*f_poly**2).sum())
assert excess > 0 and abs(trial_energy + 1/4 - excess) < 1e-8

# First-order response to a soft wall and to image charges.
slope_a, slope_b = [(ritz_levels(0.5, soft=s, hard_wall=False)[0] + 0.25)/s
                    for s in (0.01, 0.02)]
soft_slope = 2*slope_a - slope_b
assert abs(soft_slope + 1/8) < 0.02/8
image_slope = (ritz_levels(0.5, q=0.01)[0]
               - ritz_levels(0.5, q=-0.01)[0]) / 0.02
assert abs(image_slope + 5/16) < 1e-3

# Worked example: rough typical GaAs / AlGaAs parameters.
mass, eps = 0.067, 12.9
mass_b, eps_b, barrier_ev = 0.09, 12.0, 0.25
depth_nm, sheet_cm2, temperature = 0.57, 1e10, 4.2
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
rydberg_mev = const.physical_constants[
    "Rydberg constant times hc in eV"][0] * 1e3
a_nm = bohr_nm * eps / mass
ry_mev = rydberg_mev * mass / eps**2
binding = -hard[0] * ry_mev
axis = np.linspace(0, 10, 10001)
peak = axis[np.argmax(axis**2 * np.exp(-axis))]
assert abs(peak - 2) < 2e-3

decay_nm = const.hbar / np.sqrt(
    2*mass_b*const.m_e*barrier_ev*const.e) * 1e9
soft_nm = mass_b / mass * decay_nm
soft_ex = soft_nm / a_nm
soft_old = ritz_levels(0.5, 6, soft=soft_ex, hard_wall=False)[0]
soft_new = ritz_levels(0.5, 7, soft=soft_ex, hard_wall=False)[0]
assert soft_new < -0.25 and abs(soft_new - soft_old) < 1e-3


def image_case(eps_out, alpha):
    q = (eps - eps_out) / (eps + eps_out)
    old, new = [ritz_levels(alpha, n, q=q)[0] for n in (6, 7)]
    bound = -(1 + 5*q/8)**2 / 4
    assert new <= bound + 1e-8 and abs(new - old) < 1e-3
    return q, old, new, bound


q_b, old_b, new_b, bound_b = image_case(eps_b, 0.5)
q_v, old_v, new_v, bound_v = image_case(1.0, 0.75)
assert -new_v > 2 * 0.25

field = const.e*sheet_cm2*1e4 / (eps*const.epsilon_0)
field_energy = field * mean_z * a_nm * 1e-9 * 1e3
field_equal = binding*1e-3 / (mean_z*a_nm*1e-9)
k_mev = const.k / const.e * 1e3
overlap_density = 1 / (np.pi*(mean_r*a_nm*1e-7)**2)

print("MODEL, energies in Ry*, lengths in a*")
print(f"Hard wall, lowest four m=0 levels: {np.round(hard[:4], 6)} Ry*")
print(f"Zero-slope wall, lowest level: {free_slope[0]:.6f} Ry*")
print(f"Mean r: {mean_r:.4f} a*; mean z: {mean_z:.4f} a*")
print(f"Mean 1/r: {mean_inv_r:.4f} 1/a*; mean 1/z: {mean_inv_z:.4f} 1/a*")
print(f"Mean z/r^3: {mean_force:.5f} 1/a*^2")
print(f"Energy slope with donor depth: {depth_slope:.5f} Ry*/a*")
print(f"Trial c = {c} 1/a*, b = {b} 1/a*: energy {trial_energy:.6f} Ry*")
print(f"Trial excess from gradient integral: {excess:.6f} Ry*")
print(f"Soft-wall slope from Ritz: {soft_slope:.5f} Ry*/a*")
print(f"Image slope dE/dq from Ritz: {image_slope:.5f} Ry*")
print("EXAMPLE, rough GaAs / AlGaAs parameters")
print(f"GaAs mass: {mass} m_e; relative permittivity: {eps}")
print(f"AlGaAs mass: {mass_b} m_e; relative permittivity: {eps_b}")
print(f"Barrier height: {barrier_ev} eV")
print(f"Effective Bohr radius a*: {a_nm:.2f} nm")
print(f"Bulk binding Ry*: {ry_mev:.3f} meV")
print(f"Surface-donor binding: {binding:.3f} meV")
print(f"Density peak on the axis: z = {peak*a_nm:.1f} nm")
print(f"Mean distance from wall: {mean_z*a_nm:.1f} nm")
print(f"Mean distance from donor: {mean_r*a_nm:.1f} nm")
print("NEGLECTED EFFECTS, each taken alone")
print(f"Barrier decay length: {decay_nm:.3f} nm; lambda: {soft_nm:.3f} nm")
print(f"lambda/a*: {soft_ex:.4f}")
print(f"Soft wall, first-order binding gain: {soft_ex/8*ry_mev:.3f} meV")
print(f"Soft wall, Ritz binding: {-soft_new*ry_mev:.3f} meV")
print(f"  basis shift, degree 6 to 7: {(soft_old-soft_new)*ry_mev:.1e} meV")
for name, q, old, new, bound in (("AlGaAs", q_b, old_b, new_b, bound_b),
                                 ("vacuum", q_v, old_v, new_v, bound_v)):
    print(f"Images at {name}: q = {q:.4f}")
    print(f"  one-parameter binding: {-bound*ry_mev:.3f} meV")
    print(f"  Ritz binding: {-new*ry_mev:.3f} meV = {-new:.4f} Ry*")
    print(f"  basis shift, degree 6 to 7: {(old-new)*ry_mev:.1e} meV")
print(f"Donor depth {depth_nm} nm, first-order binding gain: "
      f"{-depth_slope*depth_nm/a_nm*ry_mev:.3f} meV")
print(f"Sheet charge {sheet_cm2:.0e} e/cm2 gives field: {field/1e5:.2f} kV/cm")
print(f"  e F <z> at that field: {field_energy:.2f} meV")
print(f"Field where e F <z> equals binding: {field_equal/1e5:.3f} kV/cm")
print(f"Thermal energy at {temperature} K: {k_mev*temperature:.3f} meV")
print(f"Temperature where kT equals binding: {binding/k_mev:.1f} K")
print(f"Donor density 1/(pi <r>^2): {overlap_density:.2e} 1/cm2")
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL, energies in Ry*, lengths in a*
Hard wall, lowest four m=0 levels: [-0.249999 -0.111111 -0.0625   -0.0625  ] Ry*
Zero-slope wall, lowest level: -1.000000 Ry*
Mean r: 5.0000 a*; mean z: 3.7500 a*
Mean 1/r: 0.2500 1/a*; mean 1/z: 0.3750 1/a*
Mean z/r^3: 0.06250 1/a*^2
Energy slope with donor depth: -0.12500 Ry*/a*
Trial c = 0.5 1/a*, b = 0.2 1/a*: energy -0.229129 Ry*
Trial excess from gradient integral: 0.020871 Ry*
Soft-wall slope from Ritz: -0.12499 Ry*/a*
Image slope dE/dq from Ritz: -0.31250 Ry*
EXAMPLE, rough GaAs / AlGaAs parameters
GaAs mass: 0.067 m_e; relative permittivity: 12.9
AlGaAs mass: 0.09 m_e; relative permittivity: 12.0
Barrier height: 0.25 eV
Effective Bohr radius a*: 10.19 nm
Bulk binding Ry*: 5.478 meV
Surface-donor binding: 1.369 meV
Density peak on the axis: z = 20.4 nm
Mean distance from wall: 38.2 nm
Mean distance from donor: 50.9 nm
NEGLECTED EFFECTS, each taken alone
Barrier decay length: 1.301 nm; lambda: 1.748 nm
lambda/a*: 0.1716
Soft wall, first-order binding gain: 0.117 meV
Soft wall, Ritz binding: 1.505 meV
  basis shift, degree 6 to 7: 2.7e-05 meV
Images at AlGaAs: q = 0.0361
  one-parameter binding: 1.432 meV
  Ritz binding: 1.432 meV = 0.2614 Ry*
  basis shift, degree 6 to 7: 5.1e-09 meV
Images at vacuum: q = 0.8561
  one-parameter binding: 3.227 meV
  Ritz binding: 3.260 meV = 0.5952 Ry*
  basis shift, degree 6 to 7: 2.7e-06 meV
Donor depth 0.57 nm, first-order binding gain: 0.038 meV
Sheet charge 1e+10 e/cm2 gives field: 1.40 kV/cm
  e F <z> at that field: 5.36 meV
Field where e F <z> equals binding: 0.358 kV/cm
Thermal energy at 4.2 K: 0.362 meV
Temperature where kT equals binding: 15.9 K
Donor density 1/(pi <r>^2): 1.23e+10 1/cm2
ALL CHECKS PASSED
```
